# Two derivations of the wurtzite valence splittings, with AlN as example, part 2

A wurtzite crystal has six valence states at the zone centre: the orbitals \(p_x,p_y,p_z\), each with spin up or down. The problem is to find their levels and how these couple to polarised light. The hexagonal axis \(c\) is \(z\), energies are electron energies, \(\mathbf L\) is in units of \(\hbar\), and \(\boldsymbol\sigma\) denotes the Pauli matrices. A first derivation used symmetry to obtain

\[
H=\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3\,(L_x\sigma_x+L_y\sigma_y).
\tag{1}
\]

The levels are a doublet \(\Gamma_9\), which has no \(p_z\) part, at

\[
E_9=\Delta_1+\Delta_2 ,
\tag{2}
\]

and two doublets \(\Gamma_{7\pm}\), from

\[
(\Delta_1-\Delta_2-E)(-E)-2\Delta_3^2=0
\quad\Longrightarrow\quad
E^2-(\Delta_1-\Delta_2)E-2\Delta_3^2=0,
\tag{4}
\]

\[
E_\pm=\frac{\Delta_1-\Delta_2}{2}\pm\sqrt{\left(\frac{\Delta_1-\Delta_2}{2}\right)^2+2\Delta_3^2}.
\tag{5}
\]

The quasi-cubic model assumes isotropic spin-orbit coupling: \(\Delta_1=\Delta_{\rm cr}\), the crystal field, and \(\Delta_2=\Delta_3=\delta=\Delta_{\rm so}/3\), with \(\Delta_{\rm so}\) the spin-orbit splitting. The splittings \(d_\pm=E_9-E_\pm\) are then

\[
\boxed{\;E_9-E_\pm=\tfrac12\left\{\Delta_{\rm so}+\Delta_{\rm cr}\mp\sqrt{(\Delta_{\rm so}+\Delta_{\rm cr})^2-\tfrac83\Delta_{\rm so}\Delta_{\rm cr}}\right\}\;}
\tag{6}
\]

A, B and C number the doublets from the top down. The \(p_z\) weight of \(\Gamma_{7+}\) is \(w\); light along \(z\) and \(x\) couples to it with relative strengths \(I_z=w\) and \(I_x=(1-w)/2\).

In the example, \(\Delta_{\rm cr}=-200\) meV and \(\Delta_{\rm so}=20\) meV. The A–B and B–C separations are 193.76 and 13.76 meV, \(w=0.998\) and \(I_z/I_x=965\).

The second derivation, continued here, treats the crystal field as a push on \(p_z\) alone:

\[
H=\Delta_{\rm cr}+\delta\,\mathbf L\cdot\boldsymbol\sigma+VQ,\qquad V=-\Delta_{\rm cr}.
\tag{10}
\]

Here \(Q\) projects on \(p_z\) for either spin, and \(\varepsilon=E-\Delta_{\rm cr}\). The operator \(\mathbf L\cdot\boldsymbol\sigma\) equals \(1\) on the four \(j=\tfrac32\) states and \(-2\) on the two \(j=\tfrac12\) states. The projectors on these multiplets, \(P_{3/2}\) and \(P_{1/2}\), satisfy, for spin labels \(s,s'\),

\[
\langle p_z,s|P_{3/2}|p_z,s'\rangle=\tfrac23\,\delta_{ss'},\qquad
\langle p_z,s|P_{1/2}|p_z,s'\rangle=\tfrac13\,\delta_{ss'}.
\tag{11}
\]

### States that do not feel the push

Some eigenstates have no \(p_z\) part, \(Q\psi=0\). They must be eigenstates of \(\delta\,\mathbf L\cdot\boldsymbol\sigma\) by themselves. In the \(j=\tfrac32\) multiplet, which has four states, the requirement of no \(p_z\) part is two conditions, one for each spin. They are independent because the fraction \(\tfrac23\) in (11) is not zero. Two states remain, with \(\varepsilon=\delta\). In the \(j=\tfrac12\) multiplet, two independent conditions act on two states and leave none. The surviving pair is \(\Gamma_9\), at \(E_9=\Delta_{\rm cr}+\delta\), in agreement with (2).

### States that do

For the other four states, \(Q\psi=p_z\chi\) with a spinor \(\chi\ne0\). The eigenvalue equation reads

\[
(\varepsilon-\delta\,\mathbf L\cdot\boldsymbol\sigma)\,\psi=V\,p_z\chi .
\tag{12}
\]

Take \(V\ne0\) and \(\delta\ne0\). The value \(\varepsilon=\delta\) is impossible here: applying \(P_{3/2}\) would make the left side zero, while the right side \(VP_{3/2}\,p_z\chi\) is not zero by (11). The value \(\varepsilon=-2\delta\) is excluded in the same way with \(P_{1/2}\). The operator on the left can therefore be inverted, multiplet by multiplet:

\[
\psi=V\left[\frac{P_{3/2}}{\varepsilon-\delta}+\frac{P_{1/2}}{\varepsilon+2\delta}\right]p_z\chi .
\tag{13}
\]

Take the \(p_z\) part of both sides. On the left it is \(\chi\), and on the right (11) applies. Dividing by \(V\) and by the non-zero spinor,

\[
\frac1V=f(\varepsilon),\qquad f(\varepsilon)=\frac{2/3}{\varepsilon-\delta}+\frac{1/3}{\varepsilon+2\delta}.
\tag{14}
\]

The spinor is left free, so each solution is a doublet. Multiply by both denominators. The numerators add up to \(\tfrac23(\varepsilon+2\delta)+\tfrac13(\varepsilon-\delta)=\varepsilon+\delta\), and

\[
(\varepsilon-\delta)(\varepsilon+2\delta)=V(\varepsilon+\delta).
\]

The splitting from \(\Gamma_9\) is \(d=\delta-\varepsilon\). Inserting \(\varepsilon=\delta-d\),

\[
-d\,(3\delta-d)=V(2\delta-d)
\quad\Longrightarrow\quad
d^2-(3\delta-V)d-2\delta V=0 .
\]

With \(3\delta=\Delta_{\rm so}\) and \(V=-\Delta_{\rm cr}\) this becomes

\[
d^2-(\Delta_{\rm so}+\Delta_{\rm cr})\,d+\tfrac23\,\Delta_{\rm so}\Delta_{\rm cr}=0 .
\tag{15}
\]

Its roots are the splittings (6).

### Order and character without solving

Let \(\delta>0\). The function \(f\) falls throughout each interval between its poles at \(-2\delta\) and \(\delta\). For \(V>0\) the equation \(f=1/V\) has one root above \(\delta\), where \(f\) falls from \(+\infty\) to 0, and one between the poles, where it falls from \(+\infty\) to \(-\infty\). Below \(-2\delta\) the function is negative and gives no root. Since \(\Gamma_9\) sits at \(\varepsilon=\delta\), one \(\Gamma_7\) level is above it and one below. For \(V<0\) there is again a root between the poles, and the other lies below \(-2\delta\), so both are below \(\Gamma_9\). The lone \(p_z\) orbital, when raised, pulls one doublet out of the top of the quartet; when lowered, it leaves \(\Gamma_9\) behind as the top.

The weight follows from the norm of (13). The two projectors are orthogonal, so with \(A=1/(\varepsilon-\delta)\) and \(B=1/(\varepsilon+2\delta)\),

\[
\frac1w=\frac{\langle\psi|\psi\rangle}{\langle\chi|\chi\rangle}=V^2\,\frac{2A^2+B^2}{3},\qquad \frac1V=\frac{2A+B}{3}.
\]

Eliminating \(V\) and writing \(t=B/A=(\varepsilon-\delta)/(\varepsilon+2\delta)\),

\[
w=\frac{(2A+B)^2}{3(2A^2+B^2)}=\frac{(2+t)^2}{3(2+t^2)} .
\tag{16}
\]

For the top level at \(V>0\), \(\varepsilon>\delta\) and thus \(0<t<1\). The logarithmic derivative of \(w\) is

\[
\frac{2}{2+t}-\frac{2t}{2+t^2}=\frac{4(1-t)}{(2+t)(2+t^2)}>0 ,
\]

so \(w\) rises from \(\tfrac23\) at \(t=0\) to 1 at \(t=1\). In the example \(\varepsilon-\delta=193.76\) meV and \(\varepsilon+2\delta=213.76\) meV, so \(t=0.906\) and \(w=0.998\), as before. The push is large compared with the 20 meV between the multiplets, so it recombines their two parts into an almost pure \(p_z\) orbital.

### Two limits and an ambiguity

For a weak push the top root lies close to \(\delta\), the first term of (14) dominates, and \(\varepsilon-\delta\approx\tfrac23V\). The quartet splits by two thirds of the crystal field, because two thirds of \(p_z\) belongs to it. With \(\Delta_{\rm cr}=-0.01\) meV and \(\Delta_{\rm so}=20\) meV the computed ratio is 0.6668.

For a strong push, divide (15) by \(V\). The terms that survive give \(d_-\to2\delta=\tfrac23\Delta_{\rm so}\), and the sum of the roots then gives \(-d_+\to V-\delta\). For the example these limits are 13.33 and 193.33 meV, each 0.43 meV below the full results. This accounts for the first two separations in the opening to within 0.43 meV: the large gap is nearly the size of the crystal field less a third of the spin-orbit splitting, and the small gap is nearly two thirds of the spin-orbit splitting. The small gap is what remains of the spin-orbit coupling within \(p_x,p_y\), where it acts through \(\delta L_z\sigma_z\) and separates the levels by \(2\delta\).

Equation (15) also tells how to recover the parameters from known splittings. \(\Delta_{\rm so}\) and \(\Delta_{\rm cr}\) have the sum \(d_++d_-\) and the product \(\tfrac32d_+d_-\), so they are the two roots of

\[
\tau^2-(d_++d_-)\tau+\tfrac32d_+d_-=0 .
\]

The splittings do not say which root is which. With \(\Delta_{\rm cr}=200\), \(\Delta_{\rm so}=20\) meV and with the values exchanged, \(\Gamma_9\) lies 12.87 meV above \(\Gamma_{7+}\) and 207.13 meV above \(\Gamma_{7-}\). The \(p_z\) weight of \(\Gamma_{7+}\) is 0.0024 in the first case and 0.6201 in the second, so polarisation settles the question. When the two roots have opposite signs, knowing that \(\Delta_{\rm so}>0\) is enough.

### What each derivation assumes

Both derivations assume six isolated states at zero wavevector and independent electrons. They part over the spin-orbit coupling.

The first uses symmetry up to equation (5) and needs isotropy only in its last step. It therefore survives when \(\Delta_2\ne\Delta_3\). Inserting \(E=E_9\) in the left side of (4) gives

\[
d_+d_-=2\left[\Delta_2(\Delta_1+\Delta_2)-\Delta_3^2\right],
\]

so for \(\Delta_2>0\) the levels \(\Gamma_9\) and \(\Gamma_{7+}\) cross at \(\Delta_1=\Delta_3^2/\Delta_2-\Delta_2\) instead of at zero. With \(\Delta_2=6.67\) meV and \(\Delta_3\) larger by a factor 1.2, the crossing moves to 2.93 meV, and the A–B splitting at \(\Delta_1=-200\) meV changes from 193.76 to 193.95 meV. For a crystal field this strong, the quasi-cubic assumption hardly matters to the large gap. It does matter to the polarisation: the admixture is \(1-w\approx2\Delta_3^2/(\Delta_1-\Delta_2)^2\), so the same change of \(\Delta_3\) lowers \(I_z/I_x\) from 965 to about 670.

The second needs isotropy from its first line, since (11) and (13) rest on two multiplets with one energy each. In return it needs no hexagonal symmetry. The push may act on a \(p\) orbital along any axis, and the fractions \(\tfrac23\) and \(\tfrac13\) stay the same. A cubic crystal with an added uniaxial field of this form along any direction has the same splittings, which is the content of the name quasi-cubic.

Neither derivation explains the sign of \(\Delta_{\rm cr}\). That is an input, to be taken from experiment or from a calculation of the crystal's electronic structure.

### The model beside real AlN

The example uses rough values for AlN: a gap near 6 eV, a spin-orbit splitting near 20 meV and a negative crystal field of roughly 200 meV. With a gap of 6.1 eV, the model places the edge for light polarised along \(c\) near 203 nm and the \(\Gamma_9\) edge, which needs light polarised across \(c\), about 6 nm lower. The uncertainty of the gap shifts both edges together by a few nanometres. Light travelling along \(c\) has its electric field across \(c\), so in this model it couples to the top level only through \(I_x\approx0.001\). The model so far also assumes an unstrained crystal. Strain changes the crystal field to \(\Delta_{\rm cr}+D_3\epsilon_{zz}+D_4(\epsilon_{xx}+\epsilon_{yy})\). With rough values \(D_3=9\) eV, \(D_4=-4\) eV, equal in-plane strains and \(\epsilon_{zz}=-0.6\,\epsilon_{xx}\), the shift is \(-13.4\,\epsilon_{xx}\) eV. It cancels −0.2 eV at \(\epsilon_{xx}=-1.49\,\%\): an in-plane compression of about one and a half per cent would undo the order, while tension strengthens it.

### Holes away from the zone centre

Holes at 300 K have finite wavevectors. For a wavevector in the \(xz\) plane, the usual six-band form, quoted here without derivation, adds to \(H\)

\[
\frac{\hbar^2}{2m_0}\Big\{(A_1+A_3L_z^2)k_z^2+\left[A_2+A_4L_z^2-A_5(L_x^2-L_y^2)\right]k_x^2-\sqrt2A_6k_xk_z(L_zL_x+L_xL_z)\Big\}.
\]

Rough AlN-like values are \(A_1,\dots,A_6=-3.9,-0.3,3.6,-1.3,-1.5,-1.6\). The top band then has a hole mass of 0.26 \(m_0\) along \(c\) and 3.3 \(m_0\) in the plane.

Along \(c\), the \(A_3\) term simply adds to the crystal field. The effective field vanishes, and \(\Gamma_{7+}\) meets \(\Gamma_9\), at

\[
k_z=\sqrt{\frac{-\Delta_{\rm cr}}{A_3\hbar^2/2m_0}}=1.208\ \text{nm}^{-1}.
\]

This point lies 210.4 meV below the valence top, about eight times the thermal energy of 25.85 meV. The Boltzmann factor of level B against A is \(5.6\times10^{-4}\).

Oblique wavevectors mix \(p_z\) with the other orbitals through \(A_6\). A Boltzmann average over the six bands, which includes both this mixing and the few holes in the lower bands, gives a mean \(p_z\) weight of 0.984, with the in-plane wavevector cut off at either 5 or 6 nm⁻¹. If the optical strengths followed this hole average alone, \(I_z/I_x\) would be about \(2(0.984)/0.016\), or roughly 120 instead of 965. This figure depends on the rough inputs: the set \(A_1,\dots,A_6=-3.99,-0.31,3.67,-1.15,-1.33,-1.95\) gives about 75, and with the original set crystal fields of −170 and −230 meV give about 70 and 180. Band-to-band emission also needs an electron at the same wavevector. At low carrier density the electrons gather near the zone centre, where the top level is almost pure \(p_z\), so the ratio for emission lies between these two values; weighting each wavevector also by the Boltzmann factor of an electron of mass 0.3 \(m_0\) gives about 440. The holes as a whole still couple mainly to \(z\)-polarised light, but the zone-centre ratio overstates the contrast at room temperature.

Electron-hole attraction shifts the edges as well. In a hydrogenic model with electron mass 0.3 \(m_0\) and permittivity 9, the binding energy is largest for an infinitely heavy hole, where it is about 50 meV. Within this model the bindings at the two edges can differ by no more than this, which is too little to reverse an order set by 194 meV. The bound goes as the inverse square of the permittivity (64 meV for a permittivity of 8), so it limits the model with static screening and not the binding in the real crystal. Bindings of some tens of meV also exceed the thermal energy at 300 K, so part of the emission comes from excitons, to which the band-to-band estimate above does not apply directly. Electron-hole exchange is left out. The numerical output below lists the values used.

## Values computed for the example and the checks

```
Symmetry-allowed invariants: 4
p_z weight of upper G7 at zero field: 0.6667
Weak-field splitting / |dcr|: 0.6668
Counterexample dcr=-1, dso=-20 meV: top p_z weight 0.356
-- Example, rough AlN regime --
Crystal field dcr: -200 meV
Spin-orbit dso: 20 meV
Lowest gap (rough): 6.1 eV
Level A (upper G7): 0.43 meV
Level B (G9): -193.33 meV
Level C (lower G7): -207.10 meV
Splitting A-B: 193.76 meV
Splitting B-C: 13.76 meV
p_z weight of A: 0.99793
Strength of A, light along z: 0.99793
Strength of A, light along x: 0.00103
Strength ratio z/x: 965
Edge wavelength from A: 203.3 nm
Edge wavelength from B: 197.0 nm
-- Sign-reversed control and exchanged partner --
dcr=+200, dso=20: G9 - upper G7 = 12.87 meV
dcr=+200, dso=20: G9 - lower G7 = 207.13 meV
dcr=+200, dso=20: upper G7 p_z weight 0.0024
dcr=20, dso=200: G9 - upper G7 = 12.87 meV
dcr=20, dso=200: G9 - lower G7 = 207.13 meV
dcr=20, dso=200: upper G7 p_z weight 0.6201
-- Neglected effects, rough parameters --
d3/d2 = 1.2: crossing moves to d1 = 2.93 meV
d3/d2 = 1.2: splitting A-B = 193.95 meV
Deformation potentials D3, D4: 9, -4 eV
Strain ratio -e_zz/e_xx: 0.6
In-plane strain that undoes the order: -1.49 %
A1, A2, A3: -3.9, -0.3, 3.6 (hbar^2/2m0)
A4, A5, A6: -1.3, -1.5, -1.6 (hbar^2/2m0)
Crossing wavevector along c: 1.208 1/nm
Depth of crossing below valence top: 210.4 meV
Top-band hole mass along c: 0.26 m0
Top-band hole mass in plane: 3.3 m0
Thermal energy at 300 K: 25.85 meV
Boltzmann factor of B against A: 5.6e-04
Thermal mean p_z weight, cutoff 5 1/nm: 0.984
Thermal mean p_z weight, cutoff 6 1/nm: 0.984
Electron mass, permittivity: 0.3 m0, 9
Upper bound on exciton binding: 50.4 meV
```
